# Phonon-assisted indirect absorption: two quadratic edges derived in two ways: a program that tests the result

```python
"""
Phonon-assisted indirect absorption, one phonon branch of energy hbar*Omega.
Result under test:
  alpha = A(w) * [ n*(hw-Eg+hO)^2 + (n+1)*(hw-Eg-hO)^2 ],
each square present only above its own edge, n = Bose number, and
  A = g e^2 (mv mc)^(3/2) S^2 / (16 pi^2 eps0 c nr m0^2 rho Omega w hbar^5),
  S = Dc*pv/(hw-gap_v) + Dv*pc/(gap_c-hw).
hw: photon energy; hO: phonon energy; Eg: indirect gap; g: number of valleys;
mv, mc: density-of-states masses; gap_v, gap_c: direct gaps at the valence
maximum and at the conduction minimum; pv, pc: momentum matrix elements there;
Dc, Dv: deformation potentials for electron and valence-state scattering;
rho: mass density; nr: refractive index.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

eV, hbar, m0 = const.e, const.hbar, const.m_e
bohr = const.physical_constants["Bohr radius"][0]

# Model parameters (round values)
gap, phonon = 1.0, 0.05                  # eV
gap_v, gap_c = 3.0, 2.5                  # eV
mass_v, mass_l, mass_t = 0.5, 1.0, 0.2   # units of m0
mass_c = (mass_l * mass_t**2) ** (1 / 3)
valleys, density, index = 6, 2500.0, 3.5
def_c, def_v = 4.0, -2.0                 # eV per angstrom
momentum = 0.5                           # units of hbar/bohr
Omega = phonon * eV / hbar
edge_abs, edge_emi = gap - phonon, gap + phonon


def path_sum(hw, electron_path, hole_path, direct_v, direct_c):
    """Sum of the two second-order paths, each product over its denominator."""
    return electron_path / (hw - direct_v) + hole_path / (direct_c - hw)


def S_factor(hw):
    """S in SI units for photon energy hw in eV."""
    p = momentum * hbar / bohr
    return path_sum(hw, def_c * p, def_v * p, gap_v, gap_c) / 1e-10


def bose(T):
    return 1 / np.expm1(phonon * eV / (const.k * T))


def prefactor(hw):
    """A(w) in 1/(m J^2), hw in eV."""
    w = hw * eV / hbar
    top = valleys * eV**2 * (mass_v * mass_c * m0**2) ** 1.5 * S_factor(hw)**2
    return top / (16 * np.pi**2 * const.epsilon_0 * const.c * index * m0**2
                  * density * Omega * w * hbar**5)


def branch(hw, edge, weight):
    """One phonon branch of alpha in 1/m."""
    x = np.maximum(hw - edge, 0) * eV
    return prefactor(hw) * weight * x**2


# Test 1: avoided crossings of a many-body Hamiltonian with quantized fields.
# Orbitals: 0 = valence at kv, 1 = valence at kc, 2 = cond. at kv, 3 = at kc.
def kron_all(*factors):
    out = np.eye(1)
    for f in factors:
        out = np.kron(out, f)
    return out


lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
fermi = [kron_all(*([parity] * j + [lower] + [one] * (3 - j))) for j in range(4)]
total = np.diag(sum(f.T @ f for f in fermi))
two = np.flatnonzero(np.isclose(total, 2))


def hop(i, j):
    return (fermi[i].T @ fermi[j])[np.ix_(two, two)]


def crossing(n0, emission):
    """Half the least splitting and the second-order prediction, in eV."""
    levels = np.array([-0.0, 0.0, 1.0]) * 0 + np.arange(n0 - 1, n0 + 2)
    a = np.diag(np.sqrt(levels[1:]), 1)
    b = np.diag(np.sqrt([1., 2.]), 1)
    e6, e3 = np.eye(6), np.eye(3)
    site = [0.0, gap - gap_c, gap_v, gap]
    gc, gv, pv, pc = 0.002, -0.001, 0.002, 0.0015
    electrons = sum(site[j] * hop(j, j) for j in range(4))
    num = np.diag(levels)
    num_q, num_mq = kron_all(e6, e3, num, e3), kron_all(e6, e3, e3, num)
    num_light = kron_all(e6, np.diag([0., 1., 2.]), e3, e3)
    scatter = gc * hop(3, 2) + gv * hop(1, 0)
    lattice = (kron_all(scatter, e3, a, e3) + kron_all(scatter, e3, e3, a.T))
    dipole = pv * hop(2, 0) + pc * hop(3, 1)
    light = kron_all(dipole + dipole.T, b + b.T, e3, e3)
    fixed = (kron_all(electrons, e3, e3, e3) + phonon * (num_q + num_mq)
             + lattice + lattice.T + light)
    at_kc = kron_all(hop(1, 1) + hop(3, 3), e3, e3, e3)
    crystal_momentum = np.diag(at_kc + num_q - num_mq)

    def position(occupied, photons, q, mq):
        e = next(i for i in range(6) if all(
            np.isclose(hop(j, j)[i, i], j in occupied) for j in range(4)))
        return ((e * 3 + photons) * 3 + q) * 3 + mq

    start = position((0, 1), 1, 1, 1)
    end = position((1, 3), 0, 1, 2) if emission else position((1, 3), 0, 0, 1)
    keep = np.flatnonzero(np.isclose(crystal_momentum, crystal_momentum[start]))
    assert end in keep
    s, f = np.searchsorted(keep, [start, end])
    H_fixed, N_light = fixed[np.ix_(keep, keep)], num_light[np.ix_(keep, keep)]

    def splitting(hw):
        energy, vec = np.linalg.eigh(H_fixed + hw * N_light)
        pair = np.argsort(vec[s]**2 + vec[f]**2)[-2:]
        return abs(energy[pair[0]] - energy[pair[1]])

    guess = edge_emi if emission else edge_abs
    best = minimize_scalar(splitting, bounds=(guess - 2e-4, guess + 2e-4),
                           method="bounded", options={"xatol": 1e-10})
    ladder = np.sqrt(n0 + 1 if emission else n0)
    predicted = ladder * abs(path_sum(best.x, gc * pv, gv * pc, gap_v, gap_c))
    return best.fun / 2, predicted


cross_abs, cross_emi = crossing(2, False), crossing(2, True)
for found, predicted in (cross_abs, cross_emi):
    # remaining difference is of higher order in the couplings
    assert abs(found / predicted - 1) < 1e-3, (found, predicted)

# Test 2: thermal mean of the squared ladder elements by explicit sum.
for T in (100.0, 300.0):
    occ = np.arange(400)
    prob = np.exp(-occ * phonon * eV / (const.k * T))
    prob /= prob.sum()
    assert abs((prob * occ).sum() / bose(T) - 1) < 1e-10
    assert abs((prob * (occ + 1)).sum() / (bose(T) + 1) - 1) < 1e-10

# Test 3: sharing of the excess energy between electron and hole.
share = quad(lambda E: np.sqrt(E * (1 - E)), 0, 1)[0]
assert abs(share - np.pi / 8) < 1e-7

# Test 4: absolute coefficient from a golden-rule sum over states of a box.
window = 0.1                             # eV
dk = np.sqrt(2 * mass_v * m0 * window * eV) / hbar / 9
volume = (2 * np.pi / dk) ** 3


def box_energies(masses, offset):
    """Kinetic energies in eV of box states below the window."""
    i = np.arange(-15, 16)
    parts = [(hbar * dk * (i + o))**2 / (2 * m * m0 * eV)
             for m, o in zip(masses, offset)]
    E = (parts[0][:, None, None] + parts[1][None, :, None]
         + parts[2][None, None, :]).ravel()
    return E[E < window]


holes = box_energies([mass_v] * 3, (0.31, 0.17, 0.43))
electrons = box_energies([mass_l, mass_t, mass_t], (0.23, 0.37, 0.11))
excess = (holes[:, None] + electrons[None, :]).ravel()
excess = excess[excess < window]
n300 = bose(300.0)
box_ratio = []
for edge, weight in ((edge_abs, n300), (edge_emi, n300 + 1)):
    hw = edge + excess
    w = hw * eV / hbar
    intensity = 1.0
    A0_sq = 2 * intensity / (const.epsilon_0 * const.c * index * w**2)
    K_sq = ((eV / (2 * m0))**2 * A0_sq * hbar / (2 * density * volume * Omega)
            * S_factor(hw)**2)
    power = 2 * valleys * np.sum(2 * np.pi / hbar * K_sq * weight * hw * eV)
    from_sum = power / (volume * intensity) / eV
    from_formula = quad(lambda h: branch(h, edge, weight), edge, edge + window)[0]
    box_ratio.append(from_sum / from_formula)
    # tolerance covers the discreteness of the box states
    assert abs(box_ratio[-1] - 1) < 5e-3, box_ratio

# Test 5: growth of the number of pairs when the excess energy doubles.
free_growth = excess.size / np.count_nonzero(excess < window / 2)
reduced = 1 / (1 / mass_v + 1 / mass_c)
grid = np.arange(-40, 41)
r2 = ((grid[:, None, None] + 0.31)**2 + (grid[None, :, None] + 0.17)**2
      + (grid[None, None, :] + 0.43)**2)
vertical = (r2 / (2 * reduced)).ravel()
top = 35.0**2 / (2 * reduced)
fixed_growth = (np.count_nonzero(vertical < top)
                / np.count_nonzero(vertical < top / 2))
assert abs(free_growth / 2**3 - 1) < 0.02
assert abs(fixed_growth / 2**1.5 - 1) < 0.01

# Test 6: straight-line construction applied to the full alpha at 300 K.
def alpha_total(hw, T):
    n = bose(T)
    return branch(hw, edge_abs, n) + branch(hw, edge_emi, n + 1)


h1 = np.linspace(edge_abs + 0.01, edge_emi - 0.005, 40)
line1 = np.polyfit(h1, np.sqrt(alpha_total(h1, 300.0)), 1)
h2 = np.linspace(edge_emi + 0.01, edge_emi + 0.1, 40)
rest = alpha_total(h2, 300.0) - np.polyval(line1, h2)**2
line2 = np.polyfit(h2, np.sqrt(rest), 1)
cut1, cut2 = -line1[1] / line1[0], -line2[1] / line2[0]
assert abs((cut1 + cut2) / 2 - gap) < 1e-3
assert abs((cut2 - cut1) / 2 - phonon) < 1e-3

# Printed numbers
print(f"indirect gap: {gap:.3f} eV; phonon energy: {phonon:.3f} eV")
print(f"direct gaps at kv, kc: {gap_v:.2f}, {gap_c:.2f} eV")
print(f"valence mass: {mass_v:.2f} m0")
print(f"conduction masses long., transv.: {mass_l:.2f}, {mass_t:.2f} m0")
print(f"conduction density-of-states mass: {mass_c:.4f} m0")
print(f"valleys: {valleys}; refractive index: {index:.1f}")
print(f"mass density: {density:.0f} kg/m^3")
print(f"deformation potentials Dc, Dv: {def_c:.1f}, {def_v:.1f} eV/angstrom")
print(f"momentum matrix element: {momentum:.2f} hbar/bohr")
print(f"edges: {edge_abs:.3f} and {edge_emi:.3f} eV")
print(f"edge separation: {edge_emi - edge_abs:.3f} eV")
unit = eV**2 / 100
for h in (edge_abs, edge_emi, 1.15):
    print(f"A at {h:.2f} eV: {prefactor(h) * unit:.2f} cm^-1 eV^-2")
for T in (100.0, 300.0):
    n = bose(T)
    print(f"T = {T:.0f} K: n = {n:.5f}, n/(n+1) = {n / (n + 1):.5f}")
    for h in (0.98, 1.02, 1.05, 1.10, 1.15):
        pa = branch(h, edge_abs, n) / 100
        pe = branch(h, edge_emi, n + 1) / 100
        print(f"  {h:.2f} eV: absorb {pa:.5f}, emit {pe:.5f}, "
              f"sum {pa + pe:.5f} cm^-1")
print("half splittings at avoided crossings, 2 phonons per mode:")
print(f"  absorb: found {cross_abs[0]:.5e}, predicted {cross_abs[1]:.5e} eV")
print(f"  emit: found {cross_emi[0]:.5e}, predicted {cross_emi[1]:.5e} eV")
print(f"  squared ratio emit/absorb: {(cross_emi[0] / cross_abs[0])**2:.4f}")
print(f"energy-sharing integral at x = 1: {share:.6f}")
print(f"pairs in box sum: {excess.size}")
print(f"box sum / formula: {box_ratio[0]:.5f} (absorb), {box_ratio[1]:.5f} (emit)")
print(f"pair-count growth on doubling x, free momenta: {free_growth:.3f}")
print(f"same, fixed wave-vector difference: {fixed_growth:.3f}")
print(f"line intercepts at 300 K: {cut1:.5f} and {cut2:.5f} eV")
print(f"recovered gap: {(cut1 + cut2) / 2:.5f} eV")
print(f"recovered phonon energy: {(cut2 - cut1) / 2:.5f} eV")
print("every check passed")
```

It prints:

```
indirect gap: 1.000 eV; phonon energy: 0.050 eV
direct gaps at kv, kc: 3.00, 2.50 eV
valence mass: 0.50 m0
conduction masses long., transv.: 1.00, 0.20 m0
conduction density-of-states mass: 0.3420 m0
valleys: 6; refractive index: 3.5
mass density: 2500 kg/m^3
deformation potentials Dc, Dv: 4.0, -2.0 eV/angstrom
momentum matrix element: 0.50 hbar/bohr
edges: 0.950 and 1.050 eV
edge separation: 0.100 eV
A at 0.95 eV: 506.55 cm^-1 eV^-2
A at 1.05 eV: 513.32 cm^-1 eV^-2
A at 1.15 eV: 528.71 cm^-1 eV^-2
T = 100 K: n = 0.00303, n/(n+1) = 0.00302
  0.98 eV: absorb 0.00138, emit 0.00000, sum 0.00138 cm^-1
  1.02 eV: absorb 0.00758, emit 0.00000, sum 0.00758 cm^-1
  1.05 eV: absorb 0.01555, emit 0.00000, sum 0.01555 cm^-1
  1.10 eV: absorb 0.03544, emit 1.30375, sum 1.33919 cm^-1
  1.15 eV: absorb 0.06408, emit 5.30308, sum 5.36716 cm^-1
T = 300 K: n = 0.16898, n/(n+1) = 0.14456
  0.98 eV: absorb 0.07721, emit 0.00000, sum 0.07721 cm^-1
  1.02 eV: absorb 0.42261, emit 0.00000, sum 0.42261 cm^-1
  1.05 eV: absorb 0.86743, emit 0.00000, sum 0.86743 cm^-1
  1.10 eV: absorb 1.97682, emit 1.51946, sum 3.49628 cm^-1
  1.15 eV: absorb 3.57371, emit 6.18049, sum 9.75420 cm^-1
half splittings at avoided crossings, 2 phonons per mode:
  absorb: found 4.12834e-06, predicted 4.12803e-06 eV
  emit: found 5.34436e-06, predicted 5.34467e-06 eV
  squared ratio emit/absorb: 1.6759
energy-sharing integral at x = 1: 0.392699
pairs in box sum: 1553616
box sum / formula: 1.00004 (absorb), 1.00004 (emit)
pair-count growth on doubling x, free momenta: 8.000
same, fixed wave-vector difference: 2.828
line intercepts at 300 K: 0.95016 and 1.05012 eV
recovered gap: 1.00014 eV
recovered phonon energy: 0.04998 eV
every check passed
```
